\section*{Fastest Decay in a Franz Gap with Unequal Edge Masses, part 2}

At what energy in a semiconductor's gap does the tail of a metal state decay fastest when the band-edge masses differ? Formulas are in Hartree atomic units. The distance $z$ runs from the contact into the semiconductor, and the parallel wavevector is zero. The energy $x$ is measured upward from the valence edge, $E_g$ is the gap, and the edge masses $m_c$ and $m_v$ are positive. A gap state has $k=i\kappa$, amplitude $e^{-\kappa z}$ and density $e^{-2\kappa z}$.

Franz's interpolation is
\begin{equation}
\frac1{\kappa^2}=\frac1{2m_c(E_g-x)}+\frac1{2m_vx}.
\label{franz}
\end{equation}
Its fastest decay, $\kappa=\kappa_{\max}$, is at $x=x_*$:
\begin{equation}
x_*=E_g\frac{\sqrt{m_c}}{\sqrt{m_c}+\sqrt{m_v}},\qquad
E_g-x_*=E_g\frac{\sqrt{m_v}}{\sqrt{m_c}+\sqrt{m_v}}.
\label{xstar}
\end{equation}
\begin{equation}
\frac1{\kappa_{\max}}=\frac1{\sqrt{2E_g}}
\left(\frac1{\sqrt{m_c}}+\frac1{\sqrt{m_v}}\right).
\label{kmax}
\end{equation}
With $t=(\sqrt{m_c}-\sqrt{m_v})/(\sqrt{m_c}+\sqrt{m_v})$, the shift from midgap is $E_gt/2$, and
\begin{equation}
\frac{\kappa(E_g/2)}{\kappa_{\max}}=\frac1{\sqrt{1+t^2}}
=\frac{\sqrt{m_c}+\sqrt{m_v}}{\sqrt{2(m_c+m_v)}}.
\label{flat}
\end{equation}

The underlying two-band matrix has diagonal entries $E_g+Ak^2$ and $-Bk^2$ and coupling $Pk$. The remote terms $A$ and $B$ hold the free-electron kinetic energy and the effect of all other bands. In the gap it gives
\begin{equation}
x(E_g-x)=\kappa^2D(x)-AB\kappa^4,\qquad
D(x)=\frac{x}{2m_c}+\frac{E_g-x}{2m_v}.
\label{full}
\end{equation}
Franz's form is exact when $A$ or $B$ is zero. Where \eqref{full} gives a smooth real loop of $\kappa^2$ from edge to edge, the fastest decay lies nearer the edge with the heavier mass. At fixed edge masses, a positive $AB$ makes the shift from midgap larger than Franz's. In a weakly coupled case, with $E_g=0.05$ hartree and $(P^2,A,B)=(0.01,2,6)$, the maximum of $\kappa$ lies at 0.6825 of the gap, against Franz's 0.6267.

The limit of no coupling explains that trend. If $P=0$ and $A,B>0$, the two edges produce independent exponentials with $\kappa^2=2m_c(E_g-x)$ and $\kappa^2=2m_vx$. Far from the contact the slower one survives, if both are excited. Its decay is fastest where the two constants cross, at $m_vx=m_c(E_g-x)$, or
\begin{equation}
\frac{x}{E_g}=\frac{m_c}{m_c+m_v}.
\end{equation}
The masses now enter without square roots, and the smooth maximum has become a kink. This point too lies nearer the heavier edge, but farther from midgap than Franz's point. The interpolation is thus accurate when the coupling is strong enough for the term $AB\kappa^4$ in \eqref{full} to be small beside $\kappa^2D$. A smooth loop alone is not enough, as the weakly coupled case shows. It does not apply to two edges whose coupling is forbidden by symmetry, or to an indirect gap whose edges are not joined by such a loop.

A direct-gap semiconductor in the regime of GaAs supplies the needed coupling. The values used here are rough: $E_g=1.40$ eV, $m_c=0.07$ and, for motion along [001], a light-hole mass $m_v=0.09$, in units of the electron mass. The choice of valence mass is a matter of symmetry. The conduction state is $s$-like, and for a wavevector along $z$ it couples to the orbital $p_z$ with the same spin. The heavy holes have total angular momentum projection $\pm3/2$. They are built from $p_x\pm ip_y$ and contain no $p_z$, so they do not take part in the loop.

The share of $p_z$ in the other valence states follows from lowering the state of projection $3/2$. Let $|m;\sigma\rangle$ denote a $p$ orbital of projection $m$ with spin $\sigma$. The lowering operator for total angular momentum gives
\begin{equation}
\sqrt3\,|\tfrac32,\tfrac12\rangle
=\sqrt2\,|0;\uparrow\rangle+|1;\downarrow\rangle .
\end{equation}
The orbital of projection zero is $p_z$. Its weight in the light hole is therefore $2/3$, and the remaining $1/3$ belongs to the split-off state with the same projection. A test with eight spin-orbitals, at a wavevector of 0.02 atomic units and with remote terms omitted, gave each level of the resulting three-state model twice, together with two uncoupled heavy-hole levels at the valence edge.

The square roots of the masses are $0.2646$ and $0.3000$. Equation \eqref{xstar} gives
\begin{equation}
x_*=1.40\ \mathrm{eV}\times\frac{0.2646}{0.2646+0.3000}
=0.656\ \mathrm{eV}.
\end{equation}
This is 0.744 eV below the conduction edge and 44 meV below midgap. The light hole is the heavier partner, and the point is closer to its edge. For the decay length, one hartree is 27.211 eV and one bohr is 0.052918 nm. The gap is then 0.05145 hartree, and \eqref{kmax} gives
\begin{equation}
\frac1{\kappa_{\max}}
=\frac{3.780+3.333}{\sqrt{2\times0.05145}}\times0.052918\ \mathrm{nm}
=1.17\ \mathrm{nm}.
\end{equation}
The density decay length is 0.59 nm. At a depth of 3 nm the density is $e^{-2\times0.8522\times3}=0.0060$ of its interface value. At midgap the amplitude length is 1.176 nm instead of 1.173 nm, and the density left at 3 nm is larger by about one percent. This is the flatness found in \eqref{flat}: $t=-0.063$, and $\kappa$ at midgap is 0.998 of its maximum.

The largest omission tested for these numbers is the split-off valence band, which lies $\Delta=0.34$ eV below the valence edge. As a first model, let no valence state have a remote term, so that the light-hole mass is due to the coupling alone: $1/(2m_v)=2P^2/(3E_g)$. This choice also leaves the heavy-hole band flat, a defect that is sized below. Eliminating the two valence amplitudes from the three-state equations, with $k^2=-\kappa^2$, gives
\begin{equation}
E_g-x=\kappa^2\left[A+\frac{2P^2}{3x}+\frac{P^2}{3(x+\Delta)}\right].
\label{three}
\end{equation}
Here $P$ is the full coupling between the $s$ and $p_z$ orbitals, and $A$ is adjusted to retain the chosen conduction mass:
\begin{equation}
A=\frac1{2m_c}-\frac1{2m_v}-\frac{P^2}{3(E_g+\Delta)}.
\end{equation}
Insert this in \eqref{three} and divide by $\kappa^2(E_g-x)$. The first two terms of $A$, together with $2P^2/(3x)=E_g/(2m_vx)$, reproduce Franz's expression. The split-off terms combine through
\begin{equation}
\frac1{x+\Delta}-\frac1{E_g+\Delta}
=\frac{E_g-x}{(x+\Delta)(E_g+\Delta)},
\end{equation}
so that
\begin{equation}
\frac1{\kappa^2}=\frac1{2m_c(E_g-x)}+\frac1{2m_vx}
+\frac{P^2}{3(x+\Delta)(E_g+\Delta)}.
\label{split}
\end{equation}

The added term is positive, so at fixed edge masses the split-off band lengthens the tail at every gap energy. It also decreases as $x$ rises, which moves the minimum of $1/\kappa^2$ upward. Here that is back toward midgap. The fastest decay moves from 0.656 to 0.685 eV, and its distance from midgap falls from 44 to 15 meV. The shortest amplitude length rises to 1.24 nm, 5.9 percent above Franz's value. The heavier edge is still the nearer one, but in this three-state model about two thirds of the predicted shift is gone. As a test of the cause, the splitting was raised to $10^4$ gaps with the edge masses held fixed. The fastest decay then returned to 0.656 eV, as the vanishing of the last term in \eqref{split} demands.

The three-state model overstates the size of this correction. For $k$ along [001] in a cubic crystal the valence remote terms belong to the orbitals: $-Mk^2$ on $p_x$ and $p_y$, and $-Lk^2$ on $p_z$. The heavy-hole mass fixes $M=1/(2m_{hh})$, and the light-hole mass fixes $L$ through $1/(2m_v)=(2L+M)/3+2P^2/(3E_g)$. These terms also act on the split-off state and couple it to the light hole. With the rough heavy-hole mass of 0.35 used below, and with the same gap, splitting, coupling and edge masses, the fastest decay lies at 0.672 eV, 28 meV below midgap. The amplitude length is 1.21 nm, 3.5 percent above Franz's value. About one third of Franz's shift is then removed, not two thirds. The split-off mass becomes 0.17, against 0.22 in the three-state model.

Within the three-state model the remaining 15 meV depends on the interband coupling. The calculation above has a coupling energy $2P^2=23.3$ eV. When this is changed to 21.0 or 25.7 eV, with the edge masses and the splitting held fixed and remote terms readjusted on the conduction state and the light hole only, the fastest decay lies at 0.680 or 0.691 eV. The decay length changes by about one percent, to 1.23 or 1.25 nm. A still larger coupling energy of 28.8 eV puts the fastest decay at 0.698 eV, within 2 meV of midgap, and the length at 1.27 nm. At the two largest couplings both remote terms are negative, and the model then also has spurious propagating states in the gap, at wavevectors from about 3 to about 23 times $\kappa_{\max}$. They are discarded here. Over the couplings tried the length varies by only about 3 percent, while the small shift from midgap changes by most of its own size. That sensitivity comes from placing the valence remote term on the light hole alone, which a cubic $p$-orbital Hamiltonian does not allow. With the orbital terms $L$ and $M$ and $m_{hh}=0.35$, the fastest decay stays between 0.672 and 0.670 eV, 28 to 30 meV below midgap, over the same couplings, and the length falls from 1.22 to 1.19 nm.

Temperature enters the next comparison only through the gap. With a rough low-temperature gap of 1.50 eV, and with the coupling, remote terms and splitting held fixed, the three-state model gives the fastest decay at 0.736 eV. That is 14 meV below the new midgap. The amplitude length is 1.16 nm, about 7 percent shorter than at the smaller gap. The edge masses are not held fixed here; they change with the gap.

The band edges at a real contact are also tilted. A rough contact field of 0.15 MV/cm equals 0.015 V/nm, and over Franz's shortest amplitude length it changes the potential energy by 17.6 meV. This is as large as the shift that survives in the three-state model. Such a field corresponds to a doping near $10^{17}$ cm$^{-3}$ with 0.8 V of band bending. It grows as the square root of the doping, and at $10^{18}$ cm$^{-3}$ the change is about 56 meV. A single flat-band value of $x_*$ at such a contact should therefore not be read to better than some tens of meV.

The heavy hole has a tail of its own. With a rough [001] mass of 0.35, and with its band taken as parabolic throughout the gap, its amplitude length at $x_*$ is $1/\sqrt{2m_{hh}x_*}=0.41$ nm. It is shorter than the length of the Franz loop at every gap energy, since \eqref{franz} implies $\kappa^2<2m_vx<2m_{hh}x$. Putting the heavy-hole mass into Franz's formula would place the fastest decay at 0.433 eV, an error of 0.22 eV relative to the light-hole result. That is far larger than any of the corrections above. At zero parallel wavevector, the heavier mass in the statement must be that of the heavier \emph{coupled} edge, not of the heaviest band present. Even then the statement is strict only for two coupled bands. When the masses are nearly equal, the split-off band can reverse it: with a light-hole mass of 0.08 instead of 0.09, again due to the coupling alone, the three-state model puts the fastest decay at 0.504 of the gap, slightly nearer the lighter conduction edge. This reversal is marginal: with the orbital remote terms for $m_{hh}=0.35$ included, the same masses give 0.496.

For an actual GaAs contact, the gap, splitting and masses used here are of typical size. The assumption of a single valence partner is the one shown to fail. With valence remote terms consistent with the heavy-hole mass, including the split-off band lengthens the tail by about 2 to 4 percent and raises the energy of fastest decay by 14 to 16 meV for coupling energies from 21.0 to 28.8 eV. The three-state model, which lacks the heavy-hole curvature, gives the larger values of 6 percent and 29 meV at 23.3 eV, and 8 percent and 42 meV at 28.8 eV. A real metal also supplies states with nonzero parallel wavevector, and the charge in the tails changes the potential near the interface. Neither effect has been sized here. The energy of fastest decay is therefore a property of the semiconductor's gap dispersion and not, by itself, a prediction of the Schottky barrier, which also requires the interface charge. The numerical output below gives the values to more digits than these approximations warrant.

\section*{Computed values}
\begin{verbatim}
Franz vs two-band k.p, largest relative error: 1.1e-15
m_v/m_c = 1.00: fastest decay at x/Eg = 0.5000
m_v/m_c = 2.00: fastest decay at x/Eg = 0.4142
m_v/m_c = 4.00: fastest decay at x/Eg = 0.3333
m_v/m_c = 9.00: fastest decay at x/Eg = 0.2500
m_v/m_c = 0.16: fastest decay at x/Eg = 0.7143
Both remote terms kept (full two-band model / Franz):
  m_v/m_c = 1.385: x/Eg = 0.4591 / 0.4594
  m_v/m_c = 0.625: x/Eg = 0.5578 / 0.5585
  m_v/m_c = 0.650: x/Eg = 0.5541 / 0.5536
  m_v/m_c = 0.355: x/Eg = 0.6825 / 0.6267
Example: rough values in the GaAs regime
Gap: 1.40 eV; split-off energy: 0.34 eV
Conduction and light-hole masses: 0.070, 0.090 electron masses
Fastest decay, above valence edge: 0.6561 eV
Distance below conduction edge: 0.7439 eV
Shift from midgap: -43.9 meV
Largest kappa: 0.8522 1/nm
Shortest amplitude decay length: 1.1734 nm
Shortest density decay length: 0.5867 nm
Amplitude decay length at midgap: 1.1757 nm
Midgap kappa / largest kappa: 0.99804
Density left at 3.0 nm, fastest energy: 0.00602
Density left at 3.0 nm, midgap: 0.00608
With split-off band, same edge masses:
  fastest energy: 0.6849 eV
  shift from midgap: -15.1 meV
  amplitude decay length: 1.2431 nm
  decay length change from Franz: 5.94 %
Very large splitting: fastest energy 0.6561 eV
Coupling energy scan in the three-band model:
  21.00 eV: x = 0.6795 eV, length = 1.2301 nm
  23.33 eV: x = 0.6849 eV, length = 1.2431 nm
  25.67 eV: x = 0.6906 eV, length = 1.2544 nm
Low-temperature gap (rough): 1.50 eV
  three-band fastest energy: 0.7361 eV
  three-band amplitude decay length: 1.1618 nm
Contact field (rough): 0.15 MV/cm
  potential-energy change over one decay length: 17.6 meV
Heavy-hole mass along [001] (rough): 0.35 electron masses
  separate heavy-hole amplitude length at x*: 0.4073 nm
  Franz energy if this mass is wrongly used: 0.4326 eV
\end{verbatim}
